# Thermal emission time of a trapped electron at 400 K: a numerical check

```python
"""
Result under test: the mean thermal emission time of a trapped electron is
    tau = exp(E / kT) / nu,
about nine days for E = 1.5 eV, T = 400 K, nu = 1e13 per second.
E: trap depth below the band edge; k: Boltzmann constant; T: temperature;
nu: attempt frequency. For a parabolic band of mass m and a constant capture
cross section sigma, nu = 8 pi m sigma (kT)^2 / h^3 (one empty trap state,
two filled spin states). No field, tunnelling or recapture after emission.
"""
import numpy as np
from scipy.constants import k, h, e, m_e, pi
from scipy.integrate import quad

DAY = 86400.0                 # seconds
depth_eV = 1.5
temperature = 400.0           # K
attempt_frequency = 1.0e13    # 1/s


def emission_time(depth, temp, frequency):
    """Closed formula; depth in eV, result in seconds."""
    return np.exp(depth * e / (k * temp)) / frequency


def rate_from_balance(depth, temp, fermi_eV, sigma):
    """Emission rate from equilibrium balance, by integration over the band."""
    kT = k * temp
    fermi = fermi_eV * e / kT

    def flux(x):
        energy = x * kT
        density = 4 * pi * (2 * m_e) ** 1.5 * np.sqrt(energy) / h**3
        speed = np.sqrt(2 * energy / m_e)
        occupation = 1.0 / (np.exp(x - fermi) + 1.0)
        return density * speed * occupation * kT

    capture = sigma * quad(flux, 0.0, 60.0, epsabs=0.0, epsrel=1e-10,
                           limit=200)[0]
    weight_empty = 1.0
    weight_filled = 2.0 * np.exp(fermi + depth * e / kT)
    return capture * weight_empty / weight_filled


kT_eV = k * temperature / e
tau = emission_time(depth_eV, temperature, attempt_frequency)
sigma = attempt_frequency * h**3 / (8 * pi * m_e * (k * temperature) ** 2)

# Balance must give the closed-form rate for any Fermi level far below the band.
# The remaining difference is the small band filling, below 1e-7.
hot = temperature + 10.0
frequency_hot = attempt_frequency * (hot / temperature) ** 2
for fermi_eV in (-0.6, -0.8, -1.0):
    rate = rate_from_balance(depth_eV, temperature, fermi_eV, sigma)
    assert abs(rate * tau - 1) < 1e-6
    rate_hot = rate_from_balance(depth_eV, hot, fermi_eV, sigma)
    tau_hot_T2 = emission_time(depth_eV, hot, frequency_hot)
    assert abs(rate_hot * tau_hot_T2 - 1) < 1e-6

# A shallower trap, also checked against balance.
shallow_eV = depth_eV - 0.1
tau_shallow = emission_time(shallow_eV, temperature, attempt_frequency)
rate_shallow = rate_from_balance(shallow_eV, temperature, -0.8, sigma)
assert abs(rate_shallow * tau_shallow - 1) < 1e-6

# Decay built from one-minute steps with constant escape probability.
step = 60.0
count = int(40 * tau / step)
survival = np.concatenate(([1.0], np.cumprod(np.full(count, 1 - rate * step))))
times = step * np.arange(count + 1)
mean_time = np.sum(times[1:] * (survival[:-1] - survival[1:]))
half_time = times[np.argmax(survival <= 0.5)]
half_life = tau * np.log(2)
left_one_day = np.exp(-DAY / tau)
left_tau = np.exp(-1.0)
# Tolerances reflect the finite one-minute step.
assert abs(mean_time / tau - 1) < 1e-4
assert abs(half_time / half_life - 1) < 1e-3
assert abs(survival[int(DAY / step)] - left_one_day) < 1e-4
assert abs(np.interp(tau, times, survival) - left_tau) < 1e-4
assert 8.5 < tau / DAY < 9.5

tau_hot_fixed = emission_time(depth_eV, hot, attempt_frequency)

print(f"Trap depth E: {depth_eV:.1f} eV")
print(f"Temperature T: {temperature:.0f} K")
print(f"Attempt frequency nu: {attempt_frequency:.1e} 1/s")
print(f"Boltzmann constant k: {k / e:.6e} eV/K")
print(f"Thermal energy kT: {kT_eV:.6f} eV")
print(f"Ratio E/kT: {depth_eV / kT_eV:.4f} (no unit)")
print(f"exp(E/kT): {np.exp(depth_eV / kT_eV):.4e} (no unit)")
print(f"Boltzmann factor exp(-E/kT): {np.exp(-depth_eV / kT_eV):.4e} (no unit)")
print(f"Emission rate r: {1 / tau:.4e} 1/s")
print(f"Mean emission time tau: {tau:.4e} s")
print(f"Mean emission time tau: {tau / DAY:.2f} days")
print(f"Mean time from step-by-step decay: {mean_time / DAY:.2f} days")
print(f"Half-life: {half_life / DAY:.2f} days")
print(f"Fraction left after one day: {left_one_day:.4f} (no unit)")
print(f"Fraction left after tau: {left_tau:.4f} (no unit)")
print(f"Cross section giving nu, free-electron mass: {sigma * 1e4:.2e} cm^2")
print(f"Shallower trap depth: {shallow_eV:.1f} eV")
print(f"Its mean emission time: {tau_shallow / DAY:.3f} days")
print(f"Factor by which it is shorter: {tau / tau_shallow:.1f} (no unit)")
print(f"Higher temperature: {hot:.0f} K")
print(f"Mean time there, nu fixed: {tau_hot_fixed / DAY:.2f} days")
print(f"Mean time there, nu growing as T^2: {tau_hot_T2 / DAY:.2f} days")
print("verified")
```

Output:

```
Trap depth E: 1.5 eV
Temperature T: 400 K
Attempt frequency nu: 1.0e+13 1/s
Boltzmann constant k: 8.617333e-05 eV/K
Thermal energy kT: 0.034469 eV
Ratio E/kT: 43.5169 (no unit)
exp(E/kT): 7.9281e+18 (no unit)
Boltzmann factor exp(-E/kT): 1.2613e-19 (no unit)
Emission rate r: 1.2613e-06 1/s
Mean emission time tau: 7.9281e+05 s
Mean emission time tau: 9.18 days
Mean time from step-by-step decay: 9.18 days
Half-life: 6.36 days
Fraction left after one day: 0.8967 (no unit)
Fraction left after tau: 0.3679 (no unit)
Cross section giving nu, free-electron mass: 4.17e-14 cm^2
Shallower trap depth: 1.4 eV
Its mean emission time: 0.504 days
Factor by which it is shorter: 18.2 (no unit)
Higher temperature: 410 K
Mean time there, nu fixed: 3.17 days
Mean time there, nu growing as T^2: 3.02 days
verified
```
